**Non-convexity of pixel-based inverse lithography**

The program images a real pixel mask field \(m\) through a partially coherent thin-mask model, \(I_x=m^{\mathsf T}Q_xm\), and measures the mismatch with a target \(T\) by \(J=\sum(I-T)^2/\sum T^2\). It asserts that an optimized two-line mask and its field negative \(-m\) both print with the same image, while their average is opaque, has \(J=1\) and does not print. An independent FFT imager tests the image matrices and the averaging law, and finite differences test the gradient and curvature of \(J\). Further assertions cover the chord violation for masks limited to \([0,1]\), the dark line centre met on a sample path in coherent imaging, and the barrier on the straight segment between equal-sign and opposite-sign masks. The output shows costs near 0.14 for both sign choices and 0.549 at the highest point between them. All 20 random starts end within 0.001 of the best cost found, so there is no sign that non-convexity hinders the search in this small case. The last lines give the sizes of several effects that the model neglects, among them polarization, defocus and mask imbalance.

## Numerical verification

```python
"""Result under test: inverse lithography with a quadratic image is not convex.
m: real mask field per pixel; I_x(m) = m^T Q_x m: image, clear field = 1;
T: target image; J(m) = sum (I-T)^2 / sum T^2: cost, equal to 1 if opaque.
The masks m and -m give one image, while their average is opaque.
Lengths are in nm at wafer scale. The mask is thin and periodic in x."""
import numpy as np
from scipy import constants
from scipy.optimize import brentq

rng = np.random.default_rng(4)
wavelength, aperture, sigma = 193.0, 1.35, 0.3
period, n_pix = 560.0, 56
pixel = period / n_pix
line_width, line_pitch = 60.0, 140.0
bright_level, threshold = 0.5, 0.25
water_index, resist_index = 1.44, 1.7
cutoff = aperture / wavelength
x_pix = (np.arange(n_pix) + 0.5) * pixel - period / 2
orders = np.arange(-6, 7)
spectrum = (np.sinc(orders / n_pix)[:, None] / n_pix
            * np.exp(-2j * np.pi * np.outer(orders, x_pix) / period))


def disc_source(n_grid):
    """Upper half of a uniform disc; the lower half gives the same image."""
    g = (np.arange(n_grid) + 0.5) * 2 / n_grid - 1
    sx, sy = np.meshgrid(g, g)
    keep = (sx**2 + sy**2 <= 1) & (sy > 0)
    return sigma * np.column_stack([sx[keep], sy[keep]])


def field_matrices(source, xs, defocus=0.0, component=None):
    """Matrices from pixel fields to image fields, one per source point."""
    fx = orders / period + source[:, :1] * cutoff
    fy = source[:, 1:] * cutoff
    pupil = (fx**2 + fy**2 <= cutoff**2).astype(complex)
    kz = np.sqrt(np.maximum((water_index / wavelength)**2 - fx**2 - fy**2, 0))
    pupil *= np.exp(2j * np.pi * defocus * kz)
    sine = np.clip(wavelength * fx / resist_index, -1, 1)
    if component == "x":
        pupil *= np.sqrt(1 - sine**2)
    if component == "z":
        pupil *= sine
    waves = np.exp(2j * np.pi * np.outer(xs, orders) / period)
    return (waves[None] * pupil[:, None, :]) @ spectrum


def image(matrices, mask):
    return np.mean(np.abs(matrices @ mask)**2, axis=0)


def fft_image(mask, source):
    """Independent imaging: finely sampled mask, FFT, pupil, inverse FFT."""
    sub = 41
    fine = np.repeat(mask, sub)
    n = np.fft.fftfreq(fine.size, 1 / fine.size)
    fx = n / period + source[:, :1] * cutoff
    fy = source[:, 1:] * cutoff
    passed = np.fft.fft(fine) * (fx**2 + fy**2 <= cutoff**2)
    return np.mean(np.abs(np.fft.ifft(passed, axis=1))**2, 0)[sub // 2::sub]


source = disc_source(28)
A = field_matrices(source, x_pix)
Q = (A.transpose(1, 2, 0).conj() @ A.transpose(1, 0, 2)).real / len(source)
shape = (np.abs(np.abs(x_pix) - line_pitch / 2) < line_width / 2).astype(float)
target = bright_level * shape
norm = np.sum(target**2)


def cost(mask):
    return np.sum((image(A, mask) - target)**2) / norm


def cost_and_gradient(mask):
    Qm = Q @ mask
    residual = Qm @ mask - target
    return residual @ residual / norm, 4 * residual @ Qm / norm


def hessian(mask):
    Qm = Q @ mask
    residual = Qm @ mask - target
    return 4 * (np.tensordot(residual, Q, 1) + 2 * Qm.T @ Qm) / norm


# Image, averaging law, tangent bound, gradient and curvature
a, b = rng.uniform(-1, 1, (2, n_pix))
fft_error = np.max(np.abs(fft_image(a, source) - (Q @ a) @ a))
assert fft_error < 1e-4  # finite sampling inside each pixel
lost = (fft_image(a, source) + fft_image(b, source)) / 2
lost -= fft_image((a + b) / 2, source)
assert np.allclose(lost, image(A, (a - b) / 2), atol=1e-4)
assert np.linalg.eigvalsh(Q).min() > -1e-12
tangent = 2 * (Q @ b) @ a - (Q @ b) @ b
gap = fft_image(a, source) - tangent
assert np.allclose(gap, image(A, a - b), atol=1e-4)
h = 1e-3
for point in (np.zeros(n_pix), a):
    slope = (cost(point + h * b) - cost(point - h * b)) / (2 * h)
    assert np.isclose(slope, cost_and_gradient(point)[1] @ b,
                      rtol=1e-3, atol=1e-5)
    numeric = (cost(point + h * b) - 2 * cost(point) + cost(point - h * b)) / h**2
    assert np.isclose(numeric, b @ hessian(point) @ b, rtol=1e-3, atol=1e-5)
zero_curvature = np.linalg.eigvalsh(hessian(np.zeros(n_pix)))
assert zero_curvature[-1] < 1e-10 and zero_curvature[0] < -1e-3


# Bounded optimization from chosen line signs and from random masks
def stationarity(mask):
    """Largest pixel change in a unit gradient step kept within the bounds."""
    gradient = cost_and_gradient(mask)[1]
    return np.max(np.abs(np.clip(mask - gradient, -1, 1) - mask))


def optimise(start, limit):
    """Projected Newton descent in short steps; saddle points are left."""
    longest = 0.1
    mask = np.clip(start, -1, 1)
    for _ in range(limit):
        value, gradient = cost_and_gradient(mask)
        size = np.max(np.abs(np.clip(mask - gradient, -1, 1) - mask))
        matrix = hessian(mask)
        if size < 1e-6:
            free = np.abs(mask) < 1 - 1e-6
            values, vectors = np.linalg.eigh(matrix[np.ix_(free, free)])
            if values[0] > -1e-6 * values[-1]:
                break
            downhill = -(vectors[:, 0] @ gradient[free])
            step = np.zeros(n_pix)
            step[free] = np.copysign(longest, downhill) * vectors[:, 0]
        else:
            near_bound = np.abs(mask) >= 1 - min(size, 1e-3)
            free = ~(near_bound & (mask * gradient < 0))
            values, vectors = np.linalg.eigh(matrix[np.ix_(free, free)])
            values = np.abs(values)
            slopes = vectors.T @ gradient[free]
            damping = 1e-9 * values.max()
            move = -vectors @ (slopes / (values + damping))
            while np.max(np.abs(move)) > longest:
                damping *= 4
                move = -vectors @ (slopes / (values + damping))
            step = np.clip(-gradient, -longest, longest)
            step[free] = move
        for halving in range(40):
            trial = np.clip(mask + step / 2**halving, -1, 1)
            if cost_and_gradient(trial)[0] < value:
                break
        else:
            break
        mask = trial
    return mask


noise = 0.02 * rng.standard_normal(n_pix)
equal = optimise(0.9 * shape + noise, 600)
opposite = optimise(-0.9 * shape * np.sign(x_pix) + noise, 600)
for mask in (equal, opposite):
    assert stationarity(mask) < 1e-5, stationarity(mask)
    free = np.abs(mask) < 1 - 1e-6
    curvature = np.linalg.eigvalsh(hessian(mask)[np.ix_(free, free)])
    assert curvature[0] > -1e-5 * curvature[-1], curvature[[0, -1]]
J_equal, J_opposite = cost(equal), cost(opposite)

# The product of the two line fields is blind to a global change of sign
centres = np.array([-line_pitch / 2, line_pitch / 2])
axis_rows = field_matrices(np.zeros((1, 2)), centres)[0]
assert np.max(np.abs(axis_rows.imag)) < 1e-12
rows = axis_rows.real
fields_equal, fields_opposite = rows @ equal, rows @ opposite
assert np.prod(fields_equal) > 0.01, (fields_equal, J_equal)
assert np.prod(fields_opposite) < -0.01, (fields_opposite, J_opposite)

random_masks = [optimise(rng.uniform(-1, 1, n_pix), 120) for _ in range(20)]
random_costs = np.array([cost(m) for m in random_masks])
random_stationarity = max(stationarity(m) for m in random_masks)
best = min(random_costs.min(), J_equal, J_opposite)
near_best = int(np.sum(random_costs < best + 1e-3))

# Printing of a mask, its field negative and their average
x_fine = np.arange(560) + 0.5 - period / 2
A_fine = field_matrices(source, x_fine)
distance = np.abs(np.abs(x_fine) - line_pitch / 2)


def prints(mask):
    img = image(A_fine, mask)
    return bool(np.all(img[distance < line_width / 2 - 10] >= threshold)
                and np.all(img[distance > line_width / 2 + 15] <= threshold))


def printed_width(mask):
    img = image(A_fine, mask)
    return np.sum(img[x_fine > 0] > threshold) * (x_fine[1] - x_fine[0])


average = (opposite + (-opposite)) / 2
twin_difference = np.max(np.abs(fft_image(opposite, source)
                                - fft_image(-opposite, source)))
assert twin_difference < 1e-12
assert prints(opposite) and prints(-opposite) and not prints(average)
assert np.isclose(cost(average), 1) and J_opposite < 1

# Barrier on the straight segment between the two sign choices
steps = np.linspace(0, 1, 201)
segment = np.array([cost((1 - t) * opposite + t * equal) for t in steps])
assert segment.max() > max(J_equal, J_opposite) + 0.1, segment.max()

# Coherent imaging: a change of line sign must darken a line centre
assert np.all(fields_equal > 0)
assert fields_opposite[0] > 0 > fields_opposite[1]
bend = 0.3 * rng.standard_normal(n_pix)


def curved_path(t):
    return np.clip((1 - t) * opposite + t * equal + t * (1 - t) * bend, -1, 1)


crossing = brentq(lambda t: rows[1] @ curved_path(t), 0, 1)
assert (rows[1] @ curved_path(crossing))**2 < 1e-15
A_centres = field_matrices(source, centres)
t_straight = brentq(lambda t: rows[1] @ ((1 - t) * opposite + t * equal), 0, 1)
mask_straight = (1 - t_straight) * opposite + t_straight * equal
partial_remainder = image(A_centres, mask_straight)[1]

# Masks limited to fields between 0 and 1
image_shape = fft_image(shape, source)
B = target @ image_shape / norm
C = image_shape @ image_shape / norm
scale = min(1.0, np.sqrt(B / C))
chord_excess = cost(scale * shape / 2) - (1 + cost(scale * shape)) / 2
assert np.isclose(chord_excess, B * scale**2 / 2 - 7 * C * scale**4 / 16,
                  atol=1e-4)
assert chord_excess > 0
positive, negative = (rows[1] > 0).astype(float), (rows[1] < 0).astype(float)
positive *= -(rows[1] @ negative) / (rows[1] @ positive)
assert positive.max() <= 1
on_axis = field_matrices(np.zeros((1, 2)), centres[1:])
lobe_pair = [image(on_axis, m)[0]
             for m in (positive, negative, (positive + negative) / 2)]
assert np.isclose(lobe_pair[0], lobe_pair[1]) and lobe_pair[1] > 0.01
assert lobe_pair[2] < 1e-12
tone_images = [image(A_centres, m)[1] for m in (shape, 1 - shape)]
assert abs(tone_images[0] - tone_images[1]) > 0.1

# Lifted matrix: the image averages linearly, but rank one is lost
lifted = (np.outer(equal, equal) + np.outer(opposite, opposite)) / 2
lifted_image = np.einsum("xij,ij->x", Q, lifted)
mean_image = (fft_image(equal, source) + fft_image(opposite, source)) / 2
assert np.allclose(lifted_image, mean_image, atol=1e-4)
lifted_rank = np.linalg.matrix_rank(lifted, tol=1e-8)
assert lifted_rank == 2

# Source convergence and sizes of neglected effects
reference = image(A, opposite)
source_shift = np.max(np.abs(
    image(field_matrices(disc_source(60), x_pix), opposite) - reference))
assert source_shift < 0.02, source_shift
defocus = 50.0
A_defocus = field_matrices(source, x_pix, defocus)
defocus_image = image(A_defocus, opposite)
assert np.allclose(defocus_image, image(A_defocus, -opposite))
defocus_change = np.max(np.abs(defocus_image - reference))
in_plane = sum(image(field_matrices(source, x_pix, component=c), opposite)
               for c in ("x", "z"))
polar_change = np.max(np.abs(in_plane - reference))
blur = 5.0
harmonics = np.fft.fftfreq(n_pix, 1 / n_pix)
blur_factor = np.exp(-2 * (np.pi * blur * harmonics / period)**2)
blurred = np.fft.ifft(np.fft.fft(reference) * blur_factor).real
blur_change = np.max(np.abs(blurred - reference))
etch_amplitude, etch_error = 0.97, 5.0


def etched(mask):
    factor = etch_amplitude * np.exp(1j * np.deg2rad(etch_error))
    return np.where(mask < 0, factor * mask, mask)


etch_difference = np.max(np.abs(image(A, etched(opposite))
                                - image(A, etched(-opposite))))
etched_average = (etched(opposite) + etched(-opposite)) / 2
etched_peak = image(A_fine, etched_average).max()
assert etched_peak < threshold
rounded = np.round(opposite)
photon = constants.h * constants.c / (wavelength * 1e-9) / constants.e

print(f"wavelength {wavelength:.0f} nm; photon energy {photon:.3f} eV")
print(f"numerical aperture {aperture:.2f}; source radius / pupil {sigma:.1f}")
print(f"period {period:.0f} nm; pixel {pixel:.0f} nm; pixels {n_pix}")
print(f"line width {line_width:.0f} nm; centre spacing {line_pitch:.0f} nm")
print(f"target intensity {bright_level:.2f}; threshold {threshold:.2f} (clear=1)")
print(f"FFT check of image, largest difference {fft_error:.1e} (clear=1)")
print(f"most negative curvature of J at opaque mask {zero_curvature[0]:.4f}")
print(f"cost J: equal signs {J_equal:.5f}; opposite signs {J_opposite:.5f}")
print(f"cost difference, equal minus opposite {J_equal - J_opposite:.1e}")
print(f"on-axis line fields, equal signs: {fields_equal[0]:.3f}, "
      f"{fields_equal[1]:.3f}")
print(f"on-axis line fields, opposite signs: {fields_opposite[0]:.3f}, "
      f"{fields_opposite[1]:.3f}")
print(f"stationarity error: equal {stationarity(equal):.1e}; "
      f"opposite {stationarity(opposite):.1e}")
print(f"printed width, equal signs {printed_width(equal):.0f} nm")
print(f"printed width, opposite signs {printed_width(opposite):.0f} nm")
print(f"equal-sign mask meets print limits: {prints(equal)}")
print(f"opposite-sign mask meets print limits: {prints(opposite)}")
print(f"its field negative meets print limits: {prints(-opposite)}")
print(f"their average meets print limits: {prints(average)}")
print(f"largest image difference of the twins {twin_difference:.1e} (clear=1)")
print(f"cost J of their average {cost(average):.4f}")
print(f"highest J on segment, opposite to equal signs {segment.max():.4f}")
print(f"position of highest J on that segment {steps[segment.argmax()]:.3f}")
print(f"20 random starts: lowest J {random_costs.min():.4f}, "
      f"highest {random_costs.max():.4f}")
print(f"random starts within 0.001 of best J: {near_best}")
print(f"random starts: largest stationarity error {random_stationarity:.1e}")
print(f"partly coherent intensity at on-axis zero {partial_remainder:.4f}")
print(f"[0,1] ray: B {B:.4f}; C {C:.4f}; scale s {scale:.4f}")
print(f"[0,1] ray: J at s {cost(scale * shape):.4f}; "
      f"at s/2 {cost(scale * shape / 2):.4f}")
print(f"[0,1] ray: midpoint excess over chord {chord_excess:.4f}")
print(f"[0,1] lobe pair: each intensity {lobe_pair[1]:.4f}; "
      f"average mask {lobe_pair[2]:.1e}")
print(f"line-centre intensity: binary mask {tone_images[0]:.4f}; "
      f"tone complement {tone_images[1]:.4f}")
print(f"rank of averaged lifted masks {lifted_rank}")
print(f"finer source: largest image shift {source_shift:.5f} (clear=1)")
print(f"defocus {defocus:.0f} nm: largest image change {defocus_change:.4f}")
print(f"in-plane polarization, resist index {resist_index:.1f}: "
      f"change {polar_change:.4f}")
print(f"resist blur {blur:.0f} nm (std. dev.): change {blur_change:.4f}")
print(f"etched field factor {etch_amplitude:.2f}; phase error {etch_error:.0f} deg")
print(f"etch imbalance: twin image difference {etch_difference:.4f}")
print(f"etch imbalance: peak of average mask {etched_peak:.5f}")
print(f"rounded to -1,0,1: J {cost(rounded):.4f}; prints {prints(rounded)}")
print(f"pixel on 4x mask / wavelength {4 * pixel / wavelength:.3f}")
print("checks complete")
```

It prints:

```
wavelength 193 nm; photon energy 6.424 eV
numerical aperture 1.35; source radius / pupil 0.3
period 560 nm; pixel 10 nm; pixels 56
line width 60 nm; centre spacing 140 nm
target intensity 0.50; threshold 0.25 (clear=1)
FFT check of image, largest difference 4.0e-07 (clear=1)
most negative curvature of J at opaque mask -0.4758
cost J: equal signs 0.13947; opposite signs 0.13986
cost difference, equal minus opposite -4.0e-04
on-axis line fields, equal signs: 0.533, 0.533
on-axis line fields, opposite signs: 0.715, -0.715
stationarity error: equal 3.0e-07; opposite 1.4e-11
printed width, equal signs 65 nm
printed width, opposite signs 67 nm
equal-sign mask meets print limits: True
opposite-sign mask meets print limits: True
its field negative meets print limits: True
their average meets print limits: False
largest image difference of the twins 0.0e+00 (clear=1)
cost J of their average 1.0000
highest J on segment, opposite to equal signs 0.5492
position of highest J on that segment 0.500
20 random starts: lowest J 0.1395, highest 0.1399
random starts within 0.001 of best J: 20
random starts: largest stationarity error 9.5e-07
partly coherent intensity at on-axis zero 0.0149
[0,1] ray: B 0.9067; C 0.9871; scale s 0.9584
[0,1] ray: J at s 0.1671; at s/2 0.6356
[0,1] ray: midpoint excess over chord 0.0521
[0,1] lobe pair: each intensity 0.1514; average mask 9.1e-35
line-centre intensity: binary mask 0.5308; tone complement 0.0796
rank of averaged lifted masks 2
finer source: largest image shift 0.00259 (clear=1)
defocus 50 nm: largest image change 0.0467
in-plane polarization, resist index 1.7: change 0.0967
resist blur 5 nm (std. dev.): change 0.0070
etched field factor 0.97; phase error 5 deg
etch imbalance: twin image difference 0.0347
etch imbalance: peak of average mask 0.00148
rounded to -1,0,1: J 0.4020; prints True
pixel on 4x mask / wavelength 0.207
checks complete
```
